# Franck-Condon factors and phonon numbers of a displaced-oscillator trap: a numerical check

```python
"""Franck-Condon factors of a displaced oscillator at zero temperature.

Result under test: the ground state of a well centred at Q = 0 has weight
P_n = exp(-S) S^n / n! on level n of an equal well centred at Q = dQ, where
S = omega dQ^2 / (2 hbar). Q is mass weighted (amu^0.5 angstrom).
Also tested: moments, several modes, cases where the Poisson law fails, and
the phonon numbers left behind when a trap emits an electron into a band with
a constant density of states.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import gammaln

AMU_A2 = const.atomic_mass * const.angstrom**2       # kg m^2
HBAR2 = const.hbar**2 / AMU_A2 / const.e             # hbar^2 in eV amu A^2
NUM = 40                                            # levels kept in sums
levels_n = np.arange(NUM)

# Grid representation (sinc functions) of the kinetic energy and d/dQ
step = 0.04
grid = np.arange(-5.0, 6.0 + step / 2, step)
diff = np.subtract.outer(np.arange(grid.size), np.arange(grid.size))
safe = np.where(diff == 0, 1, diff)
parity = np.where(diff % 2 == 0, 1.0, -1.0)
kinetic = HBAR2 / (2 * step**2) * np.where(
    diff == 0, np.pi**2 / 3, 2 * parity / safe**2)
derivative = np.where(diff == 0, 0.0, parity / (safe * step))


def well(quantum, centre):
    """Hamiltonian (eV) and its lowest states, rightmost lobe positive."""
    potential = quantum**2 * (grid - centre)**2 / (2 * HBAR2)
    hamiltonian = kinetic + np.diag(potential)
    energies, states = eigh(hamiltonian)
    states = states[:, :NUM].copy()
    for k in range(NUM):
        size = np.abs(states[:, k])
        last = np.nonzero(size > 0.1 * size.max())[0][-1]
        states[:, k] *= np.sign(states[last, k])
    return hamiltonian, energies[:NUM], states


def huang_rhys(quantum, shift):
    """S = omega dQ^2 / (2 hbar), evaluated in SI units."""
    omega = quantum * const.e / const.hbar
    return omega * shift**2 * AMU_A2 / (2 * const.hbar)


def poisson(mean):
    return np.exp(-mean + levels_n * np.log(mean) - gammaln(levels_n + 1))


def moments(weights):
    mean = weights @ levels_n
    return mean, weights @ levels_n**2 - mean**2


# Worked example: overlaps from diagonalization against the formula
quantum, shift = 0.050, 1.0
S = huang_rhys(quantum, shift)
h_i, e_i, initial = well(quantum, 0.0)
h_f, e_f, final = well(quantum, shift)
ground = initial[:, 0]
overlap = final.T @ ground
weights = overlap**2
law = poisson(S)
assert np.allclose(e_f[:25], quantum * (levels_n[:25] + 0.5), atol=1e-9)
assert np.allclose(overlap, (-1.0)**levels_n * np.sqrt(law), atol=1e-8)
mean, variance = moments(weights)
assert abs(weights.sum() - 1) < 1e-8
assert abs(mean - S) < 1e-6 and abs(variance - S) < 1e-5

# The initial ground state is an eigenstate of the final lowering operator
g = shift * np.sqrt(quantum / (2 * HBAR2))
lowered = (np.sqrt(quantum / (2 * HBAR2)) * (grid - shift) * ground
           + np.sqrt(HBAR2 / (2 * quantum)) * (derivative @ ground))
assert np.linalg.norm(lowered + g * ground) < 1e-8

# Mean energy left in the final well equals the relaxation energy
relaxation = ground @ h_f @ ground - ground @ h_i @ ground
assert abs(relaxation - S * quantum) < 1e-9

# Two independent modes of different frequency: total number is Poisson
S_1, S_2 = huang_rhys(0.050, 0.6), huang_rhys(0.030, 0.8)
mode_1 = (well(0.050, 0.6)[2].T @ ground)**2
mode_2 = (well(0.030, 0.8)[2].T @ well(0.030, 0.0)[2][:, 0])**2
total = np.convolve(mode_1, mode_2)[:NUM]
assert np.allclose(total, poisson(S_1 + S_2), atol=1e-8)

# Start from the first excited level: no longer Poisson
mean_1, var_1 = moments((final.T @ initial[:, 1])**2)
assert abs(mean_1 - (S + 1)) < 1e-6 and abs(var_1 - 3 * S) < 1e-5

# Softer final well: no longer Poisson
ratio = 0.8
S_soft = huang_rhys(ratio * quantum, shift)
mean_s, var_s = moments((well(ratio * quantum, shift)[2].T @ ground)**2)
assert abs(mean_s - S_soft - (1 - ratio)**2 / (4 * ratio)) < 1e-6
assert abs(var_s - ratio * S_soft - (ratio - 1 / ratio)**2 / 8) < 1e-5

# Band with constant density of states and limited released energy:
# only channels up to top are open
released = 0.225
top = int(np.floor(released / quantum))
open_sum = weights[:top + 1].sum()
open_mean = weights[:top + 1] @ levels_n[:top + 1] / open_sum
assert abs(open_mean - S * law[:top].sum() / law[:top + 1].sum()) < 1e-6

# Time-dependent test of the golden rule, energies in units of hbar omega.
# Phonon basis: final-well number states. No overlap factor is put in.
S_dyn, trap_level, gamma, time = 2.0, 3.5, 0.02, 150.0
n_ph, n_band, band_width = 12, 150, 4.5
spacing = band_width / n_band
band = (np.arange(n_band) + 0.5) * spacing
number = np.diag(np.arange(n_ph, dtype=float))
lower = np.diag(np.sqrt(np.arange(1.0, n_ph)), 1)
trap_osc = (number + np.sqrt(S_dyn) * (lower + lower.T)
            + S_dyn * np.eye(n_ph))
full = np.zeros(((n_band + 1) * n_ph,) * 2)
full[:n_ph, :n_ph] = trap_osc + trap_level * np.eye(n_ph)
coupling = np.sqrt(gamma * spacing / (2 * np.pi)) * np.eye(n_ph)
for k in range(n_band):
    part = slice((k + 1) * n_ph, (k + 2) * n_ph)
    full[part, part] = number + band[k] * np.eye(n_ph)
    full[:n_ph, part] = coupling
    full[part, :n_ph] = coupling
start = np.zeros(full.shape[0])
start[:n_ph] = eigh(trap_osc)[1][:, 0]
energy, vectors = eigh(full, overwrite_a=True, check_finite=False)
amplitude = vectors @ (np.exp(-1j * energy * time) * (vectors.T @ start))
population = (np.abs(amplitude)**2).reshape(n_band + 1, n_ph)
survival = population[0].sum()
channel = population[1:].sum(axis=0)
share = channel / channel.sum()
law_dyn = poisson(S_dyn)
open_dyn = law_dyn[:4].sum()
expected_share = law_dyn[:4] / open_dyn
expected_survival = np.exp(-gamma * open_dyn * time)
electron = (band @ population[1:])[:4] / channel[:4]
# Tolerances allow for finite gamma / omega, band edges and finite time
assert np.allclose(share[:4], expected_share, atol=0.02)
assert share[4:].sum() < 0.01
assert abs(survival - expected_survival) < 0.02
assert np.allclose(electron, trap_level - np.arange(4), atol=0.05)

print(f"phonon energy: {1e3 * quantum:.1f} meV")
print(f"angular frequency: {quantum * const.e / const.hbar:.4e} rad/s")
print(f"displacement dQ: {shift:.2f} amu^0.5 angstrom")
print(f"zero-point rms of Q: {np.sqrt(HBAR2 / (2 * quantum)):.4f}"
      " amu^0.5 angstrom")
print(f"g = sqrt(S): {g:.4f} (no unit)")
print(f"S from formula: {S:.4f} (no unit)")
print(f"relaxation energy from grid: {1e3 * relaxation:.2f} meV")
print(f"mean n from grid: {mean:.4f}; variance: {variance:.4f}")
print("n, overlap from grid, weight from grid, Poisson weight (no unit)")
for n in range(13):
    print(f"{n:2d} {overlap[n]:9.5f} {weights[n]:9.6f} {law[n]:9.6f}")
print(f"largest weight at n = {np.argmax(weights)}")
print(f"sum of weights n = 0 to 12: {weights[:13].sum():.5f}")
print(f"two modes: S1 = {S_1:.4f}, S2 = {S_2:.4f}, sum = {S_1 + S_2:.4f}")
print(f"two modes, mean total n from grid: {moments(total)[0]:.4f}")
print(f"start in level 1: mean {mean_1:.4f}, variance {var_1:.4f}")
print(f"softer final well: frequency ratio {ratio:.2f}, S_f {S_soft:.4f}")
print(f"softer final well: mean {mean_s:.4f}, variance {var_s:.4f}")
print(f"energy above band bottom: {released:.3f} eV; highest open n: {top}")
print(f"open fraction F: {open_sum:.4f}; lifetime factor 1/F:"
      f" {1 / open_sum:.3f}")
print(f"mean emitted n with open channels only: {open_mean:.4f}")
print("time-dependent test, energies in units of hbar omega:")
print(f"S {S_dyn:.1f}, trap level {trap_level:.1f}, band 0 to"
      f" {band_width:.1f}, hbar Gamma_0 {gamma:.3f}")
print(f"band levels {n_band}, phonon states {n_ph}, time {time:.0f}/omega")
print("n, share from dynamics, cut Poisson share, mean electron energy")
for n in range(4):
    print(f"{n:2d} {share[n]:8.4f} {expected_share[n]:8.4f}"
          f" {electron[n]:8.4f}")
print(f"share in closed channels: {share[4:].sum():.5f}")
print(f"open fraction in this test: {open_dyn:.4f}")
print(f"trap survival: dynamics {survival:.4f}, golden rule"
      f" {expected_survival:.4f}")
print("all tests passed")
```

Printed output:

```
phonon energy: 50.0 meV
angular frequency: 7.5963e+13 rad/s
displacement dQ: 1.00 amu^0.5 angstrom
zero-point rms of Q: 0.2045 amu^0.5 angstrom
g = sqrt(S): 2.4455 (no unit)
S from formula: 5.9806 (no unit)
relaxation energy from grid: 299.03 meV
mean n from grid: 5.9806; variance: 5.9806
n, overlap from grid, weight from grid, Poisson weight (no unit)
 0   0.05027  0.002527  0.002527
 1  -0.12294  0.015114  0.015114
 2   0.21260  0.045197  0.045197
 3  -0.30017  0.090102  0.090102
 4   0.36704  0.134717  0.134717
 5  -0.40142  0.161138  0.161138
 6   0.40077  0.160618  0.160618
 7  -0.37044  0.137228  0.137228
 8   0.32030  0.102589  0.102589
 9  -0.26110  0.068172  0.068172
10   0.20192  0.040771  0.040771
11  -0.14889  0.022167  0.022167
12   0.10511  0.011048  0.011048
largest weight at n = 5
sum of weights n = 0 to 12: 0.99139
two modes: S1 = 2.1530, S2 = 2.2966, sum = 4.4496
two modes, mean total n from grid: 4.4496
start in level 1: mean 6.9806, variance 17.9419
softer final well: frequency ratio 0.80, S_f 4.7845
softer final well: mean 4.7970, variance 3.8529
energy above band bottom: 0.225 eV; highest open n: 4
open fraction F: 0.2877; lifetime factor 1/F: 3.476
mean emitted n with open channels only: 3.1798
time-dependent test, energies in units of hbar omega:
S 2.0, trap level 3.5, band 0 to 4.5, hbar Gamma_0 0.020
band levels 150, phonon states 12, time 150/omega
n, share from dynamics, cut Poisson share, mean electron energy
 0   0.1563   0.1579   3.4937
 1   0.3150   0.3158   2.4973
 2   0.3166   0.3158   1.5002
 3   0.2114   0.2105   0.5047
share in closed channels: 0.00071
open fraction in this test: 0.8571
trap survival: dynamics 0.0766, golden rule 0.0764
all tests passed
```
